# Coulomb impurity in graphene below the critical charge: what are the short-distance exponents, and why does the sign of the charge matter?

**Question.** I model a charged Co trimer on graphene on hBN as a point charge with an unscreened $1/r$ potential. First-order perturbation theory gives a transport cross-section proportional to the square of the charge, so it cannot tell attraction from repulsion. How do the Dirac waves behave close to the charge, what is the transport cross-section to all orders in the charge, and which sign scatters more?

---

**Answer.** For $V=-\beta\hbar v/r$ with $|\beta|<1/2$, the spinor in the channel of angular momentum $j$ behaves as $r^{\gamma_j-1/2}$ with $\gamma_j=\sqrt{j^2-\beta^2}$. The transport cross-section is $C(\beta)/k$ with

$$C(\beta)=\pi^2\beta^2+4\pi\beta^3+O(\beta^4),$$

and $C(\beta)>C(-\beta)$ for every $0<\beta<1/2$: attraction scatters more strongly than repulsion.

## Premises and conventions

- One valley, no gap, $H=v\,\boldsymbol\sigma\cdot\mathbf p+V(r)$. The potential does not mix valleys. The other valley has $v(-\sigma_xp_x+\sigma_yp_y)+V=\sigma_yH\sigma_y$, hence the same cross-section.
- $\beta>0$ attracts electrons. The energy is $E=\hbar vk$ with $k>0$, and holes are treated at the end.
- The point charge is the limit $r_0\to0$ of a potential held at the constant value $-\beta\hbar v/r_0$ for $r<r_0$.
- In two dimensions a cross-section is a length.

## 1. Radial equations

$H$ commutes with $J_z=-i\hbar\partial_\varphi+\hbar\sigma_z/2$, whose eigenvalues are $\hbar j$ with $j=\pm1/2,\pm3/2,\dots$ Write

$$\Psi=\frac1{\sqrt r}\begin{pmatrix}F(r)\,e^{i(j-1/2)\varphi}\\ iG(r)\,e^{i(j+1/2)\varphi}\end{pmatrix}.$$

With $p_x\pm ip_y=-i\hbar e^{\pm i\varphi}\left(\partial_r\pm\frac ir\partial_\varphi\right)$, the equation $H\Psi=E\Psi$ becomes

$$F'-\frac jrF=-\Big(k+\frac\beta r\Big)G,\qquad G'+\frac jrG=\Big(k+\frac\beta r\Big)F. \tag{1}$$

The factor $1/\sqrt r$ has removed the terms $\pm1/2$ that accompany $j$ in the unscaled components.

## 2. Exponents at the charge

For $r\to0$, drop $k$ against $\beta/r$ and insert $F=Ar^s$, $G=Br^s$:

$$(s-j)A+\beta B=0,\qquad -\beta A+(s+j)B=0.$$

A nonzero solution needs $s^2-j^2+\beta^2=0$, so $s=\pm\gamma_j$. The spinor therefore goes as $r^{\pm\gamma_j-1/2}$.

Square integrability does not always choose between the signs. The density integral $\int r^{-2\gamma_j-1}\,r\,dr$ of the minus solution converges at the origin when $\gamma_j<1/2$, which happens for $j=\pm1/2$ and $\beta\neq0$. The limit $r_0\to0$ makes the choice.

Take $j>0$ and $\beta\ne0$. The replacement $(F,G)\to(G,-F)$ turns (1) for $j$ into (1) for $-j$, so an analogous matching holds for negative $j$ with the components exchanged. Inside $r_0$ the finite solution has

$$\rho=\frac{G}{F}\bigg|_{r_0}=\frac{J_{j+1/2}(kr_0+\beta)}{J_{j-1/2}(kr_0+\beta)}\;\to\;\frac{J_{j+1/2}(\beta)}{J_{j-1/2}(\beta)} .$$

Outside, $F=A_+r^{\gamma}+A_-r^{-\gamma}$ and $G=b_+A_+r^{\gamma}+b_-A_-r^{-\gamma}$, with $b_\pm=\beta/(j\pm\gamma)$. Continuity of $G/F$ gives

$$\frac{A_-}{A_+}=r_0^{2\gamma}\,\frac{b_+-\rho}{\rho-b_-}. \tag{2}$$

The denominator stays away from zero. On one side, $|b_-|=(j+\gamma)/|\beta|>1$. On the other, the alternating Bessel series with $m=j-1/2$ and $|\beta|<1/2$ give

$$|\rho|<\frac{|\beta|/2}{(m+1)\left(1-\beta^2/4\right)}<1 .$$

Hence $A_-/A_+\to0$, and $r^{\gamma_j-1/2}$ survives. For $j=\pm1/2$ and $\beta\ne0$ this spinor still diverges at the origin, but its norm is finite there.

For $|\beta|>1/2$ the exponent of the channel $j=1/2$ is imaginary, $\gamma=i\nu$. Then $b_+$ and $b_-$ are complex conjugates and $\rho$ is real. The ratio (2) has modulus one and a phase containing $2\nu\ln r_0$, so the limit $r_0\to0$ does not exist. This is why the condition is $|\beta|<1/2$.

## 3. Solution at all distances

Let $x=kr$ and $u_\pm=F\pm iG$. Equations (1) become

$$u_\pm'=\pm i\Big(1+\frac\beta x\Big)u_\pm+\frac jx\,u_\mp .\tag{3}$$

Solving the upper equation for $u_-$ and inserting it into the lower one gives

$$x^2u_+''+xu_+'+\big[x^2+(2\beta-i)x-\gamma^2\big]u_+=0 .$$

Put $u_+=x^\gamma e^{ix}w$ and $z=-2ix$. Then

$$z\,w_{zz}+(2\gamma+1-z)\,w_z-(\gamma-i\beta)\,w=0,$$

which is Kummer's equation. The solution selected in section 2 is

$$u_+=x^\gamma e^{ix}M(\gamma-i\beta,\,2\gamma+1,\,-2ix).$$

Equation (3) then gives $u_-$. With $aM(a)+zM'(a)=aM(a+1)$ and Kummer's transformation $M(a,b,z)=e^zM(b-a,b,-z)$,

$$u_-=\frac{\gamma-i\beta}{j}\,x^\gamma e^{-ix}M(\gamma+i\beta,\,2\gamma+1,\,2ix).$$

For large $x$ the leading term is $M(a,b,z)\to\Gamma(b)(-z)^{-a}/\Gamma(b-a)$ in both functions. The other asymptotic term is smaller by a factor of order $1/x$. Therefore

$$\frac{u_+}{u_-}\to j\,e^{-i\pi\gamma}\,\frac{\Gamma(\gamma-i\beta)}{\Gamma(\gamma+1+i\beta)}\;e^{2i(x+\beta\ln2x)} .$$

Since $F=(u_++u_-)/2$, $u_+$ is the outgoing and $u_-$ the incoming part. Without the charge the ratio is $e^{-i\pi j}e^{2ix}$. The logarithmic phase is common to all channels, so it is left out of the definition of the phase shift:

$$S_j=e^{2i\delta_j}=j\,e^{i\pi(j-\gamma_j)}\frac{\Gamma(\gamma_j-i\beta)}{\Gamma(\gamma_j+1+i\beta)} .\tag{4}$$

Because $|\gamma_j+i\beta|=|j|$, we have $|S_j|=1$. Because $e^{2\pi ij}=-1$, we have $S_{-j}=S_j$. For $j>0$ the phase is

$$2\delta_j=\pi(j-\gamma_j)-\Phi(\gamma_j),\qquad \Phi(\gamma)=\arg\Gamma(\gamma+i\beta)+\arg\Gamma(\gamma+1+i\beta), \tag{5}$$

where $\arg\Gamma$ is continuous in $\beta$ and vanishes at $\beta=0$.

## 4. Transport cross-section

The incident beam has the incoming circular waves of a plane wave along $x$, up to the common logarithmic phase. In the plane wave, every channel $m=j-1/2$ has the same outgoing amplitude $1/\sqrt{2\pi k}$ at $\theta=0$, up to a common phase. The charge multiplies it by $S_j$. For $\theta\neq0$ the scattering amplitude is therefore, up to a phase,

$$f(\theta)=\frac1{\sqrt{2\pi k}}\sum_m S_{m+1/2}\,e^{im\theta} .$$

The unscattered part is a delta function at $\theta=0$. The transport cross-section weights $|f|^2$ with $1-\cos\theta=\frac12|1-e^{i\theta}|^2$. Multiplication by $1-e^{i\theta}$ removes the delta function and turns the coefficients into differences, so Parseval's theorem gives

$$\sigma_{tr}=\int_{-\pi}^{\pi}(1-\cos\theta)|f|^2d\theta=\frac1{2k}\sum_m\big|S_{m+1/2}-S_{m-1/2}\big|^2 .$$

The term $m=0$ vanishes because $S_{1/2}=S_{-1/2}$, and the terms $\pm m$ are equal. Hence

$$\boxed{\;\sigma_{tr}=\frac{C(\beta)}k,\qquad C(\beta)=4\sum_{j=1/2,\,3/2,\dots}\sin^2(\delta_j-\delta_{j+1})\;} \tag{6}$$

$C$ does not depend on $k$, because neither $V$ nor $H$ contains a length once $r_0\to0$.

## 5. Small charge

From (5), $2(\delta_j-\delta_{j+1})=a_j+b_j$ with

$$a_j=\Phi(\gamma_{j+1})-\Phi(\gamma_j),\qquad b_j=\pi(\gamma_{j+1}-\gamma_j-1).$$

Here $\gamma_j$ is even in $\beta$ and $\Phi$ at fixed $\gamma$ is odd. So $a_j$ is odd in $\beta$ and $b_j$ is even. With $\arg\Gamma(\gamma+i\beta)=\beta\psi(\gamma)+O(\beta^3)$, where $\psi$ is the digamma function, and $\gamma_j=j-\beta^2/(2j)+O(\beta^4)$,

$$a_j=\beta\Big(\frac1j+\frac1{j+1}\Big)+O(\beta^3),\qquad b_j=\frac{\pi\beta^2}2\Big(\frac1j-\frac1{j+1}\Big)+O(\beta^4).$$

The remainders fall at least as $1/j^2$, so the series may be summed order by order. To third order $C=\sum_j(a_j^2+2a_jb_j)$.

**Second order.** The squares give $\sum_j j^{-2}=\pi^2/2$ and $\sum_j(j+1)^{-2}=\pi^2/2-4$. The cross term gives $2\sum_j\left[\frac1j-\frac1{j+1}\right]=4$. The total is $\pi^2\beta^2$.

**Third order.** The product telescopes:

$$\pi\beta^3\sum_j\Big[\frac1{j^2}-\frac1{(j+1)^2}\Big]=4\pi\beta^3 .$$

The second-order term can be checked without partial waves. The Fourier transform of $V$ is $-2\pi\beta\hbar v/q$ with $q=2k|\sin(\theta/2)|$, and the squared spinor overlap is $\cos^2(\theta/2)$. Fermi's golden rule divided by the incident flux gives

$$\frac{d\sigma}{d\theta}=\frac{k}{2\pi\hbar^2v^2}|V_q|^2\cos^2\frac\theta2=\frac{\pi\beta^2}{2k}\cot^2\frac\theta2 .$$

Weighting with $1-\cos\theta=2\sin^2(\theta/2)$ leaves $\frac{\pi\beta^2}{k}\int_{-\pi}^{\pi}\cos^2\frac\theta2\,d\theta=\pi^2\beta^2/k$, as before.

## 6. The asymmetry for every subcritical charge

Changing the sign of $\beta$ changes the sign of $a_j$ and leaves $b_j$ as it is. So (6) gives

$$C(\beta)-C(-\beta)=4\sum_{j>0}\sin a_j\,\sin b_j .\tag{7}$$

Let $0<\beta<1/2$. Both sines are positive in every term:

1. **Even part.** The difference $j-\gamma_j=\beta^2/(j+\gamma_j)$ decreases with $j$ and is below $1/2$. Since $b_j/\pi$ is this difference at $j$ minus its value at $j+1$, we get $0<b_j<\pi/2$.
2. **Odd part, lower bound.** The derivative of $\arg\Gamma(\gamma+i\beta)$ with respect to $\gamma$ is $\sum_{n\ge0}\beta/[(n+\gamma)^2+\beta^2]>0$. So $\Phi$ increases with $\gamma$, and $a_j>0$.
3. **Odd part, upper bound.** Step 1 gives $\gamma_{j+1}<\gamma_j+2$. With $\Gamma(z+1)=z\Gamma(z)$,

$$a_j<\Phi(\gamma_j+2)-\Phi(\gamma_j)=\arctan\frac\beta{\gamma_j}+2\arctan\frac\beta{\gamma_j+1}+\arctan\frac\beta{\gamma_j+2},$$

which is below $\frac\pi2+2\arctan\frac12+\arctan\frac14<\pi$.

Hence $C(\beta)>C(-\beta)$. The sum (7) contains the odd orders of $C$ and nothing else, and it starts with $8\pi\beta^3$.

**Holes.** If $\Psi$ solves the problem with energy $E$ and potential $V$, then $\sigma_x\Psi^*$ solves it with $-E$ and $-V$, and it carries the same current. A hole state at $-\hbar vk$ therefore scatters from $V$ as an electron at $+\hbar vk$ scatters from $-V$. One fixed charge thus has $C(\beta)$ for electrons and $C(-\beta)$ for holes.

## 7. Illustration: a charged Co trimer on graphene on hBN

The model trimer has an assumed charge of $+Ze$ with $Z=$ 1. The surroundings enter through an assumed effective dielectric constant $\kappa=$ 6, and the assumed Dirac velocity is $v=$ 10⁶ m/s. Then

$$\beta=\frac{Ze^2}{4\pi\varepsilon_0\kappa\hbar v},$$

which is 0.365. This is subcritical, and the exponent of the lowest channel is $\gamma_{1/2}=$ 0.342.

Let the carrier density be $n=$ 10¹² cm$^{-2}$, once of electrons and once of holes. Two spins and two valleys give $n=4\pi k^2/(2\pi)^2$, so $k=\sqrt{\pi n}=$ 0.177 nm$^{-1}$ at the Fermi level.

The series (6) is summed over its first $N=$ 400 terms. For large $j$, $a_j+b_j=2\beta/(j+\frac12)+O(j^{-2})$, so the remaining terms add $4\beta^2/N+O(N^{-2})$, of which the first part is included.

| Carriers at the positive trimer | $C$ | $\sigma_{tr}$ (nm) |
|---|---|---|
| Electrons (attraction) | 2.30 | 13.0 |
| Holes (repulsion) | 0.900 | 5.08 |
| Second order, either sign | 1.31 | 7.40 |

In this model the trimer's transport cross-section for electrons is 2.56 times that for holes at the same density. The second-order value lies between the two.